# Why neutral coagulating grains thin out as time to the minus six-fifths: a numerical check

```python
"""Coagulation of neutral compact grains in the free-molecular regime.

Result under test: with all grains at the mean volume v = phi/N and phi fixed,
    N(t) = N0 (1 + t/tau)^(-6/5),   tau = 12 / (5 beta0 N0),
so that N falls as t^(-6/5) at late times.
N: grain number density, phi: grain volume per unit volume, r: grain radius,
m: grain mass, beta = K v^(1/6): collision rate coefficient of equal grains,
beta0, N0: initial values. SI units inside, engineering units in the output.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigvalsh_tridiagonal

# Rough typical values for silicon grains in an argon-diluted silane discharge
temperature = 400.0
grain_density = 2200.0
start_radius = 1.0e-9
start_number = 1.0e18
pressure_torr = 2.0
gap = 0.03
ion_density = 3.0e15
film_growth = 1.0e-9
hamaker = 1.2 * const.e
argon_mass = 39.95 * const.atomic_mass
argon_diameter = 0.34e-9
end_time = 0.1
aggregate_dimension = 1.8

kT = const.k * temperature
gas_density = pressure_torr * const.torr / kT


def sphere_volume(radius):
    return 4 * np.pi * radius**3 / 3


def collision_rate(radius, mass, energy):
    """Cross-section times mean relative speed for equal spheres."""
    return np.pi * (2 * radius)**2 * np.sqrt(8 * energy / (np.pi * mass / 2))


def gas_drag(radius):
    """Force per speed on a small sphere, isotropic scattering of gas atoms."""
    gas_speed = np.sqrt(8 * kT / (np.pi * argon_mass))
    return 4 * np.pi / 3 * radius**2 * gas_density * argon_mass * gas_speed


def evolve(times, number, radius0, wall=False, growth=0.0, boost=1.0, dim=3.0):
    """Integrate the mean-size rate equations; returns N at the given times."""
    volume0 = sphere_volume(radius0)

    def rhs(t, y):
        n, phi = np.exp(y)
        volume = phi / n
        radius = radius0 * (volume / volume0)**(1 / dim)
        rate = boost * collision_rate(radius, grain_density * volume, kT)
        loss = kT / gas_drag(radius) * (np.pi / gap)**2 if wall else 0.0
        return [-0.5 * rate * n - loss, 3 * growth / radius - loss]

    sol = solve_ivp(rhs, (0, times[-1]), np.log([number, number * volume0]),
                    method="LSODA", t_eval=times, rtol=1e-9, atol=1e-10)
    assert sol.success
    return np.exp(sol.y[0])


# --- Encounters of ballistic spheres that pass through one another, counted ---
rng = np.random.default_rng(1)
count, contact, sigma, boxes = 1000, 0.1, 0.0443, 20
first, second = np.triu_indices(count, 1)
hits = 0
for _ in range(boxes):
    place = rng.random((count, 3))
    speed = sigma * rng.standard_normal((count, 3))
    gap_vec = place[first] - place[second]
    gap_vec -= np.round(gap_vec)
    rel = speed[first] - speed[second]
    a = np.einsum("ij,ij->i", rel, rel)
    b = np.einsum("ij,ij->i", gap_vec, rel)
    c = np.einsum("ij,ij->i", gap_vec, gap_vec) - contact**2
    disc = b * b - a * c
    ok = (c > 0) & (b < 0) & (disc > 0)
    hits += np.count_nonzero((-b[ok] - np.sqrt(disc[ok])) / a[ok] < 1.0)
expected_hits = (boxes * count * (count - 1) / 2
                 * collision_rate(contact / 2, 1.0, sigma**2))
assert abs(hits / expected_hits - 1) < 0.03  # counting noise is below 1 %

# --- Volume law of the rate coefficient ---
K = 16 * (3 / (4 * np.pi))**(2 / 3) * np.sqrt(np.pi * kT / grain_density)
for radius in (1e-9, 7e-9):
    v = sphere_volume(radius)
    direct = collision_rate(radius, grain_density * v, kT)
    assert abs(K * v**(1 / 6) / direct - 1) < 1e-12

# --- Closed solution against integration of the rate equation ---
start_volume = sphere_volume(start_radius)
phi = start_number * start_volume
beta0 = collision_rate(start_radius, grain_density * start_volume, kT)
tau = 12 / (5 * beta0 * start_number)


def closed_number(t):
    return start_number * (1 + t / tau)**(-6 / 5)


table_times = np.array([0.0, 0.001, 0.003, 0.01, 0.03, end_time])
table_number = evolve(table_times, start_number, start_radius)
assert np.allclose(table_number, closed_number(table_times), rtol=1e-6)
table_radius = (3 * phi / (4 * np.pi * table_number))**(1 / 3)
step = 1e-3
slopes = []
for t in table_times[1:]:
    near = evolve(np.array([t * (1 - step), t * (1 + step)]),
                  start_number, start_radius)
    slopes.append(np.log(near[1] / near[0]) / np.log((1 + step) / (1 - step)))
slopes = np.array(slopes)
assert np.allclose(slopes, -1.2 * table_times[1:] / (table_times[1:] + tau),
                   atol=1e-4)

late = np.array([1000 * tau, 2000 * tau])
late_a = evolve(late, start_number, start_radius)
late_b = evolve(late, start_number / 1.5**3, 1.5 * start_radius)
asymptote = (5 * K * phi**(1 / 6) * late / 12)**(-6 / 5)
late_slope = np.log(late_a[1] / late_a[0]) / np.log(2)
assert abs(late_slope + 1.2) < 2e-3
assert np.allclose(late_a, asymptote, rtol=0.01)
assert np.allclose(late_b, asymptote, rtol=0.01)
asymptote_end = (5 * K * phi**(1 / 6) * end_time / 12)**(-6 / 5)


# --- Full size distribution: sectional Smoluchowski equation ---
def full_distribution(per_octave, times, octaves=21):
    """Units: initial grain volume, N0 and 1/(beta0 N0) are all one."""
    size = per_octave * octaves + 1
    x = 2.0**(np.arange(size) / per_octave)
    u, w = x[:, None], x[None, :]
    kernel = (np.sqrt(1 / u + 1 / w) * (u**(1 / 3) + w**(1 / 3))**2
              / (4 * np.sqrt(2)))
    i, j = np.triu_indices(size)
    total = x[i] + x[j]
    low = np.clip(np.searchsorted(x, total, side="right") - 1, 0, size - 2)
    upper = (total - x[low]) / (x[low + 1] - x[low])
    pair_rate = kernel[i, j] * np.where(i == j, 0.5, 1.0)

    def rhs(t, n):
        event = pair_rate * n[i] * n[j]
        gain = np.bincount(low, event * (1 - upper), minlength=size)
        gain += np.bincount(low + 1, event * upper, minlength=size)
        return gain - n * (kernel @ n)

    start = np.zeros(size)
    start[0] = 1.0
    sol = solve_ivp(rhs, (0, times[-1]), start, method="BDF",
                    t_eval=times, rtol=1e-6, atol=1e-12)
    assert sol.success
    number = sol.y.sum(axis=0)
    assert np.allclose(x @ sol.y, 1.0, atol=1e-3)
    change = np.array([rhs(0, n).sum() for n in sol.y.T])
    return number, times * change / number, -2 * change / number**(11 / 6)


scaled_times = np.array([beta0 * start_number * end_time, 500.0, 5000.0])
coarse = full_distribution(4, scaled_times)
fine = full_distribution(8, scaled_times)
assert abs(fine[1][-1] + 1.2) < 0.01
assert abs(fine[2][-1] / fine[2][-2] - 1) < 0.01
assert abs(fine[2][-1] / coarse[2][-1] - 1) < 0.03  # finite section width
spread_number = fine[0][0] * start_number

# --- Van der Waals capture; distances in grain radii, energies in kT ---
strength = hamaker / kT


def attraction(R):
    return -strength / 6 * (2 / (R**2 - 4) + 2 / R**2 + np.log(1 - 4 / R**2))


def attraction_slope(R):
    return -strength / 6 * (-4 * R / (R**2 - 4)**2 - 4 / R**3
                            + 2 * R / (R**2 - 4) - 2 / R)


assert abs(attraction(20.0) / (-16 / 9 * strength / 20.0**6) - 1) < 0.03
distance = 2 * (1 + np.logspace(-5, 1.5, 6000))
well = attraction(distance)


def capture_square(energy):
    return np.min(distance**2 * (1 - well / energy))


def reaches_contact(impact, energy):
    def motion(t, s):
        R = np.hypot(s[0], s[1])
        pull = -attraction_slope(R) / R
        return [s[2], s[3], pull * s[0], pull * s[1]]

    def touch(t, s):
        return np.hypot(s[0], s[1]) - 2.05
    touch.terminal = True
    v0 = np.sqrt(2 * energy)
    sol = solve_ivp(motion, (0, 80 / v0), [-40, impact, v0, 0], events=touch,
                    rtol=1e-8, atol=1e-9, max_step=1 / v0)
    return len(sol.t_events[0]) > 0


for energy in (0.5, 2.0):
    edge = np.sqrt(capture_square(energy))
    assert reaches_contact(0.98 * edge, energy)
    assert not reaches_contact(1.02 * edge, energy)
nodes, weights = np.polynomial.laguerre.laggauss(80)
vdw_factor = sum(w * e * capture_square(e) / 4 for e, w in zip(nodes, weights))
vdw_late = evolve(late, start_number, start_radius, boost=vdw_factor)
assert abs(vdw_late[1] / late_a[1] / vdw_factor**(-1.2) - 1) < 0.01

# --- Drag coefficient and slowest diffusion mode from their definitions ---
drift = 0.01
z = np.linspace(-9, 9, 1201)[:, None]
p = np.linspace(0, 9, 801)[None, :]
weight = np.exp(-((z - drift)**2 + p**2) / 2) * p / np.sqrt(2 * np.pi)
transfer = np.sum(weight * np.hypot(z, p) * z) * (18 / 1200) * (9 / 800)
assert abs(transfer / (4 / 3 * np.sqrt(8 / np.pi) * drift) - 1) < 1e-3
points = 300
mode = eigvalsh_tridiagonal(np.full(points, 2.0), np.full(points - 1, -1.0),
                            select="i", select_range=(0, 0))[0]
assert abs(mode * (points + 1)**2 / np.pi**2 - 1) < 1e-3

# --- Neglected effects for the example ---
end = np.array([end_time])
wall_number = evolve(end, start_number, start_radius, wall=True)[0]
growth_number = evolve(end, start_number, start_radius, growth=film_growth)[0]
vdw_number = evolve(end, start_number, start_radius, boost=vdw_factor)[0]
fine_t = np.linspace(0, end_time, 20001)
radius_t = start_radius * (1 + fine_t / tau)**(2 / 5)
assert abs(radius_t[-1] / table_radius[-1] - 1) < 1e-6
wall_exponent = np.trapezoid(kT / gas_drag(radius_t), fine_t) \
    * (np.pi / gap)**2 if hasattr(np, "trapezoid") else \
    np.trapz(kT / gas_drag(radius_t), fine_t) * (np.pi / gap)**2
lost_volume = 1 - np.exp(-wall_exponent)
growth_exponent = np.sum((3 * film_growth / radius_t)[:-1] * np.diff(fine_t))
gained_volume = np.exp(growth_exponent) - 1
end_radius, end_number = table_radius[-1], table_number[-1]
end_mass = grain_density * sphere_volume(end_radius)
stopping = np.sqrt(8 * kT / (np.pi * end_mass)) * end_mass / gas_drag(end_radius)
free_path = 1 / (np.sqrt(2) * np.pi * argon_diameter**2 * gas_density)
coulomb = const.e**2 / (4 * np.pi * const.epsilon_0)
charge_time = tau * ((start_number / ion_density)**(5 / 6) - 1)
assert abs(evolve(np.array([charge_time]), start_number, start_radius)[0]
           / ion_density - 1) < 1e-5
loose_times = np.array([1e4, 2e4]) * tau
loose = evolve(loose_times, start_number, start_radius,
               dim=aggregate_dimension)
loose_slope = np.log(loose[1] / loose[0]) / np.log(2)
assert abs(loose_slope + 1 / (1.5 - 2 / aggregate_dimension)) < 0.01

cm3 = 1e-6
print(f"temperature: {temperature:.0f} K; pressure: {pressure_torr:.1f} Torr")
print(f"electrode gap: {gap*100:.1f} cm")
print(f"grain mass density: {grain_density/1000:.2f} g/cm3")
print(f"initial radius: {start_radius*1e9:.2f} nm")
print(f"initial number density N0: {start_number*cm3:.2e} cm^-3")
print(f"grain volume fraction phi: {phi:.3e}")
print(f"initial grain mass: {grain_density*start_volume*1e3:.3e} g")
print(f"K: {K:.4e} m^(5/2)/s")
print(f"initial rate coefficient beta0: {beta0*1e6:.3e} cm^3/s")
print(f"initial rate beta0*N0: {beta0*start_number:.1f} 1/s")
print(f"crossover time tau: {tau*1e3:.3f} ms")
print(f"encounters counted / predicted: {hits} / {expected_hits:.0f}")
print("time (ms), N (cm^-3), mean-volume radius (nm), local exponent, equal grains:")
for k, t in enumerate(table_times):
    slope_text = f"{slopes[k-1]:.3f}" if k else "0 (start)"
    print(f"  {t*1e3:.0f}, {table_number[k]*cm3:.3e}, "
          f"{table_radius[k]*1e9:.3f}, {slope_text}")
print(f"pure power law at 100 ms: {asymptote_end*cm3:.3e} cm^-3")
print(f"exponent between 1000 and 2000 tau: {late_slope:.4f}")
print(f"late N / power law, radius 1.0 nm start: {late_a[1]/asymptote[1]:.4f}")
print(f"late N / power law, radius 1.5 nm start: {late_b[1]/asymptote[1]:.4f}")
print(f"full distribution, late exponent: {fine[1][-1]:.4f}")
print(f"full distribution, rate factor, fine sections: {fine[2][-1]:.3f}")
print(f"full distribution, rate factor, coarse sections: {coarse[2][-1]:.3f}")
print(f"N at 100 ms, full distribution: {spread_number*cm3:.3e} cm^-3")
print(f"Hamaker constant: {hamaker/const.e:.2f} eV = {strength:.1f} kT")
print(f"van der Waals rate factor, equal grains: {vdw_factor:.2f}")
print(f"N at 100 ms, with van der Waals: {vdw_number*cm3:.3e} cm^-3")
print(f"grain volume lost to walls by 100 ms (well-mixed, slowest mode): {100*lost_volume:.1f} %")
print(f"N at 100 ms, with wall loss (well-mixed, slowest mode): {wall_number*cm3:.3e} cm^-3")
print(f"film growth rate on grains: {film_growth*1e9:.1f} nm/s")
print(f"grain volume gained by 100 ms: {100*gained_volume:.1f} %")
print(f"N at 100 ms, with film growth: {growth_number*cm3:.3e} cm^-3")
print(f"ion density: {ion_density*cm3:.1e} cm^-3")
print(f"bound on charged fraction at 100 ms, equal grains: {ion_density/end_number:.3f}")
print(f"time when N equals ion density, equal grains: {charge_time*1e3:.0f} ms")
print(f"bare Coulomb energy at contact, 1 nm grains: {coulomb/(2*start_radius)/kT:.1f} kT")
print(f"bare Coulomb energy at contact, grains at 100 ms: {coulomb/(2*end_radius)/kT:.1f} kT")
print(f"charged-neutral leading dipole term at contact, conducting 1 nm grains: "
      f"{coulomb/(32*start_radius)/kT:.2f} kT")
print(f"gas mean free path: {free_path*1e6:.1f} um")
print(f"gas free path / radius at 100 ms: {free_path/end_radius:.2e}")
print(f"grain stopping length at 100 ms: {stopping*1e6:.1f} um")
print(f"stopping length / radius at 100 ms: {stopping/end_radius:.2e}")
print(f"late exponent for equal aggregates with D = {aggregate_dimension}: "
      f"{loose_slope:.3f}")
print("no test failed")
```

Running it gives:

```
temperature: 400 K; pressure: 2.0 Torr
electrode gap: 3.0 cm
grain mass density: 2.20 g/cm3
initial radius: 1.00 nm
initial number density N0: 1.00e+12 cm^-3
grain volume fraction phi: 4.189e-09
initial grain mass: 9.215e-21 g
K: 1.7291e-11 m^(5/2)/s
initial rate coefficient beta0: 6.942e-10 cm^3/s
initial rate beta0*N0: 694.2 1/s
crossover time tau: 3.457 ms
encounters counted / predicted: 31169 / 31376
time (ms), N (cm^-3), mean-volume radius (nm), local exponent, equal grains:
  0, 1.000e+12, 1.000, 0 (start)
  1, 7.372e+11, 1.107, -0.269
  3, 4.725e+11, 1.284, -0.558
  10, 1.958e+11, 1.722, -0.892
  30, 6.562e+10, 2.479, -1.076
  100, 1.693e+10, 3.894, -1.160
pure power law at 100 ms: 1.764e+10 cm^-3
exponent between 1000 and 2000 tau: -1.1991
late N / power law, radius 1.0 nm start: 0.9994
late N / power law, radius 1.5 nm start: 0.9983
full distribution, late exponent: -1.1998
full distribution, rate factor, fine sections: 1.160
full distribution, rate factor, coarse sections: 1.161
N at 100 ms, full distribution: 1.454e+10 cm^-3
Hamaker constant: 1.20 eV = 34.8 kT
van der Waals rate factor, equal grains: 2.48
N at 100 ms, with van der Waals: 5.830e+09 cm^-3
grain volume lost to walls by 100 ms (well-mixed, slowest mode): 15.2 %
N at 100 ms, with wall loss (well-mixed, slowest mode): 1.632e+10 cm^-3
film growth rate on grains: 1.0 nm/s
grain volume gained by 100 ms: 12.2 %
N at 100 ms, with film growth: 1.671e+10 cm^-3
ion density: 3.0e+09 cm^-3
bound on charged fraction at 100 ms, equal grains: 0.177
time when N equals ion density, equal grains: 434 ms
bare Coulomb energy at contact, 1 nm grains: 20.9 kT
bare Coulomb energy at contact, grains at 100 ms: 5.4 kT
charged-neutral leading dipole term at contact, conducting 1 nm grains: 1.31 kT
gas mean free path: 40.3 um
gas free path / radius at 100 ms: 1.04e+04
grain stopping length at 100 ms: 29.5 um
stopping length / radius at 100 ms: 7.58e+03
late exponent for equal aggregates with D = 1.8: -2.571
no test failed
```
